# Stark Shift against Overlap: The Best Width of a Quantum-Well Modulator

**Q:** My electroabsorption modulator works just below the absorption edge of a stack of quantum wells. A field pulls the edge down to my photon energy and the light is absorbed. Wider wells shift more at the same field, so why not make them very wide?

**A:** Because the field that lowers the transition energy also pulls the electron and the hole apart, and absorption needs them in the same place. Both effects can be computed in a simple model. Take a well of width $L$ with hard walls, parabolic bands with masses $m_e$ and $m_h$, and no attraction between electron and hole, hence no exciton peak. Carriers do not escape. I use Hartree atomic units in formulas, and nm, meV and V/µm for device numbers.

Let $F$ be charge times field. The potential is $+Fz$ for the electron and $-Fz$ for the hole, with $|z|<L/2$. Setting $z=Lx$ gives, for either carrier,

$$H=\frac{1}{mL^2}\left[-\frac12\frac{d^2}{dx^2}\pm\lambda x\right],\qquad \lambda=mFL^3 .$$

The number $\lambda$ measures how strongly the field deforms the state.

**Q:** How large is the shift when the field is weak?

**A:** At zero field the ground state is $\varphi_0=\sqrt2\cos\pi x$, with bracket energy $\pi^2/2$. For the upper sign write $\varphi=\varphi_0+\lambda u$. The first-order energy vanishes by parity, so $(-\tfrac12\partial_x^2-\tfrac12\pi^2)u=-x\varphi_0$, or

$$u''+\pi^2u=2\sqrt2\,x\cos\pi x .$$

Try $u=Ax\cos\pi x+Bx^2\sin\pi x+D\sin\pi x$. The operator on the left turns $x\cos\pi x$ into $-2\pi\sin\pi x$, turns $x^2\sin\pi x$ into $2\sin\pi x+4\pi x\cos\pi x$, and removes $\sin\pi x$. Hence $4\pi B=2\sqrt2$ and $2B=2\pi A$. The wall condition $u(\tfrac12)=0$ gives $D=-B/4$. Therefore

$$u=\frac{1}{\sqrt2\,\pi}\left[\frac{x\cos\pi x}{\pi}+\left(x^2-\tfrac14\right)\sin\pi x\right].$$

Three integrals over $|x|<\tfrac12$ are needed. Use $\cos^2\pi x=\tfrac12(1+\cos2\pi x)$, $\sin^2\pi x=\tfrac12(1-\cos2\pi x)$ and $\sin\pi x\cos\pi x=\tfrac12\sin2\pi x$. Repeated integration by parts, with $\sin2\pi x=0$ and $\cos2\pi x=-1$ at the ends, gives

$$\int x^2\cos2\pi x\,dx=-\frac1{2\pi^2},\quad \int\left(x^3-\tfrac x4\right)\sin2\pi x\,dx=-\frac3{4\pi^3},\quad \int\left(x^2-\tfrac14\right)^2\cos2\pi x\,dx=\frac3{2\pi^4}.$$

With $\int x^2dx=\tfrac1{12}$ and $\int(x^2-\tfrac14)^2dx=\tfrac1{30}$,

$$I_1=\int x^2\cos^2\pi x\,dx=\frac1{24}-\frac1{4\pi^2},\qquad I_2=\int x\left(x^2-\tfrac14\right)\sin\pi x\cos\pi x\,dx=-\frac3{8\pi^3},$$

$$I_3=\int\left(x^2-\tfrac14\right)^2\sin^2\pi x\,dx=\frac1{60}-\frac3{4\pi^4}.$$

The second-order energy coefficient is

$$\int\varphi_0\,x\,u\,dx=\frac1\pi\left[\frac{I_1}{\pi}+I_2\right]=\frac1{24\pi^2}-\frac5{8\pi^4}=-C,\qquad C=\frac{15-\pi^2}{24\pi^4}=2.195\times10^{-3}.$$

Each carrier's level falls by $C\lambda^2/(mL^2)=CmF^2L^4$, whichever way it is pushed. The transition energy falls by the sum,

$$\Delta=C(m_e+m_h)F^2L^4 .$$

**Q:** And the overlap?

**A:** The absorption strength is proportional to $M^2$, where $M=\int\psi_e\psi_h\,dz$. For real normalized functions $M=1-\tfrac12\int(\psi_e-\psi_h)^2dz$. The electron state changes by $+\lambda_eu$ and the hole state by $-\lambda_hu$, so the changes add in the difference. To leading order

$$1-M^2=G(\lambda_e+\lambda_h)^2=G(m_e+m_h)^2F^2L^6,$$

$$G=\int u^2dx=\frac1{2\pi^2}\left[\frac{I_1}{\pi^2}+\frac{2I_2}{\pi}+I_3\right]=\frac1{120\pi^2}+\frac1{48\pi^4}-\frac7{8\pi^6}=1.481\times10^{-4}.$$

The shift grows as $L^4$ and the loss as $L^6$. Both are quadratic in $\lambda\propto L^3$, but the shift is an energy and carries the extra factor $1/L^2$.

**Q:** Then I widen the well and lower the field, keeping the shift I need. Does that save the overlap?

**A:** No. Put $F^2=\Delta/[C(m_e+m_h)L^4]$ into the loss:

$$1-M^2=\frac GC\,(m_e+m_h)\,\Delta\,L^2,\qquad \frac GC=0.0675 .$$

At equal small shift the loss still grows as $L^2$. Width buys a lower drive field and pays for it in absorption.

For numbers I take round model parameters, $m_e=0.05$ and $m_h=0.3$, and diagonalize each carrier's Hamiltonian in 100 sine functions. This does not assume a weak field. For a shift of 20 meV, an 8 nm well needs 23.3 V/µm and keeps $M^2=0.71$. A 16 nm well needs only 6.5 V/µm but keeps $M^2=0.36$.

**Q:** Does the shift keep growing with width when the field is no longer weak?

**A:** Yes, at any fixed field in this model. Let $e(\lambda)$ be the lowest eigenvalue of the bracket. It is the minimum over trial states of expressions linear in $\lambda$, so it is concave. Mirror symmetry makes it even. Then $h(\lambda)=e(0)-e(\lambda)$ is convex and even with $h(0)=0$, and it is positive for $\lambda\neq0$ because it starts as $C\lambda^2$. A convex function lies above its tangents. The tangent at $\lambda$, read at zero, gives $0\ge h-\lambda h'$, so $\lambda h'\ge h$. One carrier contributes $h/(mL^2)$ to the shift, and $\lambda\propto L^3$, so

$$L\frac{d}{dL}\frac{h}{mL^2}=\frac{3\lambda h'-2h}{mL^2}\ge\frac{h}{mL^2}.$$

Summing over both carriers gives $L\,d\Delta/dL\ge\Delta>0$.

**Q:** What do the states look like in a strong field?

**A:** Each carrier sits against its own wall. At distance $s$ from that wall the potential is $Fs$, and the solution that decays inward is $\mathrm{Ai}(s/a-a_1)$, with $a=(2m_eF)^{-1/3}$ for the electron. The wall requires $\mathrm{Ai}(-a_1)=0$, so $a_1=2.338$, and the energy above the wall potential is $a_1Fa$. The hole has $b=(2m_hF)^{-1/3}$. The two wall potentials add to $-FL$, so relative to the zero-field edge $\pi^2/(2\mu L^2)$, with $1/\mu=1/m_e+1/m_h$,

$$\Delta\simeq\frac{\pi^2}{2\mu L^2}+FL-a_1F(a+b).$$

At 10 V/µm, $F$ is 10 meV per nm, $a=4.24$ nm and $b=2.33$ nm. For $L=40$ nm the last two terms are $400-153.7$ meV. The zero-field confinement energy adds 5.5 meV, giving 251.8 meV, as the diagonalization does.

The overlap is now between two tails. Since $(t\,\mathrm{Ai}^2-\mathrm{Ai}'^2)'=\mathrm{Ai}^2$, the normalized electron state is $\mathrm{Ai}(s/a-a_1)/(\sqrt a\,|\mathrm{Ai}'(-a_1)|)$, and likewise for the hole. Extend the overlap integral to the whole line and write

$$\mathrm{Ai}\!\left(\frac{s-p}{a}\right)=\frac{a}{2\pi}\int dk\,e^{ia^3k^3/3+ik(s-p)},$$

with $p=a_1a$. Do the same for the hole function $\mathrm{Ai}((q-s)/b)$, with $q=L-a_1b$. The integral over $s$ sets the two wave numbers equal, the cubes add, and

$$M\simeq\frac{\sqrt{ab}}{l\,\mathrm{Ai}'(-a_1)^2}\,\mathrm{Ai}\!\left(\frac{L-a_1(a+b)}{l}\right),\qquad l^3=a^3+b^3=\frac1{2\mu F}.$$

When the argument of this last $\mathrm{Ai}$ is large, the exponent of $M^2$ is $-\tfrac43\left(\frac{L-a_1(a+b)}{l}\right)^{3/2}$: the shift grows linearly while the overlap dies faster than exponentially. For $\lambda_e=\lambda_h=500$ this formula and the diagonalization both give $M=9.60\times10^{-4}$.

The extension is safe if the integrand peaks in both tails. The squared decay rates are $(s-a_1a)/a^3$ for the electron and $(L-s-a_1b)/b^3$ for the hole. They balance at distance $a_1b+[L-a_1(a+b)]\,m_e/(m_e+m_h)$ from the hole's wall. This point lies beyond both turning points once $L>a_1(a+b)$, which is 15.4 nm in our example. These decay rates are only rough near a turning point, however, and the true peak of the integrand passes the hole's turning point only between 20 and 22 nm. The formula improves as $L$ grows. At 25 nm it gives $M^2=1.54\times10^{-3}$, and the diagonalization gives $1.49\times10^{-3}$.

**Q:** What does this do to the modulation I measure?

**A:** The in-plane joint density of states is constant, so each pair of levels $n,m$ adds an absorption step of height $M_{nm}^2$ at its transition energy. I broaden the steps with a Gaussian of standard deviation $\sigma=5$ meV. The photon energy lies $\delta=20$ meV below each well's own zero-field edge. With $\Phi$ the normal cumulative distribution, the first pair's modulation per well is

$$M^2\,\Phi\!\left(\frac{\Delta-\delta}{\sigma}\right)-\Phi\!\left(-\frac{\delta}{\sigma}\right).$$

At 10 V/µm the results are as follows. The last column sums over all pairs and divides by the well width.

| $L$ (nm) | $\Delta$ (meV) | $M^2$ | first pair | all pairs (1/nm) |
|---|---|---|---|---|
| 10 | 9.2 | 0.777 | 0.012 | 0.0012 |
| 12 | 17.1 | 0.559 | 0.157 | 0.0131 |
| 14 | 27.2 | 0.345 | 0.319 | 0.0228 |
| 16 | 39.3 | 0.183 | 0.183 | 0.0114 |
| 18 | 53.0 | 0.083 | 0.083 | 0.0056 |
| 20 | 68.2 | 0.032 | 0.032 | 0.0092 |
| 40 | 251.8 | $2\times10^{-9}$ | 0.000 | 0.0057 |

At 14 nm the shift is 27.24 meV, so $\Phi(7.24/5)=0.926$, and $0.345\times0.926=0.319$. The 10 nm well fails because its edge does not reach the photon energy. The 20 nm well's edge goes far past it, but the first step is now only 0.032 high. On a grid of 0.5 nm both measures peak at 13.5 nm. That width belongs to these masses and to this field, detuning and broadening.

**Q:** How do you know that the separation is to blame, and not the large shift itself?

**A:** Change one thing at a time. With the true shift but $M^2$ set to 1, the first pair's modulation at 16 nm is 1.00 instead of 0.18, and it stays there for wider wells. Alternatively, push the hole to the same side as the electron. By mirror symmetry no energy changes, yet at 20 nm $M^2$ is 0.645 instead of 0.032.

**Q:** Your last column rises again between 18 and 20 nm. Why?

**A:** The lost strength has moved to other pairs. At 20 nm the first electron level has $M^2=0.163$ with the second hole level and 0.337 with the third. In the strong-field picture the second hole level lies $(a_2-a_1)Fb=(4.088-2.338)\times10\times2.33=40.8$ meV above the first, where $-a_2$ is the second zero of $\mathrm{Ai}$. Its transition therefore lies $53.0-40.8=12.2$ meV below the zero-field edge at 18 nm, short of the 20 meV needed, and 27.3 meV below at 20 nm (from the unrounded values), where the step is 93% open. It contributes $0.163\times0.93=0.152$. Adding 0.032 and dividing by 20 nm gives 0.0092 per nm, the value in the table.

**Q:** So does the modulation go to zero in a very wide well?

**A:** The first pair's part practically does, but the total per thickness does not. Far from the walls, use the separation $r=z_e-z_h$ and the centre of mass. The field acts on $r$ alone, through $p^2/(2\mu)+Fr$. The overlap selects $r=0$ and zero total momentum, and gives one factor $L$. The relative states, normalized in energy $\varepsilon$, are $\mathrm{Ai}((r-\varepsilon/F)/l)/(l\sqrt F)$. Summing their density at $r=0$ up to $\varepsilon=-\delta$, with $t=-\varepsilon/(Fl)$, gives the absorption per thickness

$$\frac1l\int_\eta^\infty\mathrm{Ai}^2(t)\,dt=\frac1l\left[\mathrm{Ai}'(\eta)^2-\eta\,\mathrm{Ai}(\eta)^2\right],\qquad\eta=\frac{\delta}{Fl}.$$

This is the bulk Franz–Keldysh absorption below the gap. With the same broadening it is 0.0061 per nm. The explicit pair sum, taken as the increase from a 100 nm to a 200 nm well divided by 100 nm (400 sine functions), gives 0.0063, which is 2% higher. The small difference depends on the two widths chosen, because the sum does not grow perfectly evenly with width. The best well reaches 0.0239 per nm, about four times the bulk value.

**Q:** How far can I trust 13.5 nm for a real device?

**A:** As a guide to the competition, not as a design value. Real barriers are finite, so the states spread into them as if the well were wider. This moves the best width down, and carriers can also tunnel out. The attraction between electron and hole adds an exciton peak that this model lacks. Barrier thickness also dilutes the absorption of the stack. For your own wells, compute the shift and the overlap together. Remember that widening also lowers the zero-field edge, here by 16 meV between 12 and 14 nm. If your photon energy is fixed, the well material must be adjusted to keep the detuning. With field and detuning held, the first pair's modulation in this model grows with width only while the relative gain in $\Phi$ exceeds the relative loss of $M^2$. A real design must also weigh the exciton peak and the absorption left at zero field, and keep the drive field below breakdown.
